Steerable Kernels Between Angular Momentum Ranks Under SO(3) and O(3), part 1

(Sections cited here and not found follow in the second part.)

## First half: the rotation constraint and all its solutions

### 1. Fifteen matrix elements from two numbers

Take a hydrogen fluoride molecule with a bond length of 0.92 Å and solve the restricted Hartree-Fock equations in the cc-pVDZ basis. The Fock matrix contains a block that connects the five d functions on fluorine with the three p functions on hydrogen. When the bond lies along z, with hydrogen on the positive side of fluorine, this block has two independent non-zero values, −0.4054 hartree for m = 0 and 0.1812 hartree for m = ±1.

Now turn the bond to the direction (1, 2, 2)/3 and solve the equations again. All fifteen elements of the new block follow from the same two values. The element between d_xy and p_z, for example, is predicted to be −0.1577 hartree, and the new calculation gives −0.1577 hartree.

Why two numbers? Rotational symmetry alone would allow three. The third is removed by inversion symmetry: the molecule has no inversion centre, but the equations are unchanged when all coordinates, those of the nuclei included, are inverted. The same counting governs the linear maps inside an equivariant model, where features of rank l at one point contribute to features of rank l' at another. Both problems are the same equation for a matrix function of a vector.

### 2. Features, rotations and the constraint

A feature of rank l is a column of 2l+1 complex components v_m, with m = −l, …, l and l a non-negative integer. The components refer to the angular momentum states |l m⟩ in the Condon-Shortley phase convention. For an active rotation R, represented on states by the unitary operator U(R), define

D^l_{m'm}(R) = ⟨l m'|U(R)|l m⟩.

A rotated feature has components D^l(R)v. For a field f(x) of such features, the position is carried along too:

(T_R f)(x) = D^l(R) f(R⁻¹x).

The most general translation-invariant linear map given by an integral kernel is

(Φf)(x) = ∫ K(x−y) f(y) d³y,

where K(x) is a (2l'+1)×(2l+1) matrix. We assume that K is continuous away from the origin and integrable near it, and that f is smooth and vanishes outside a bounded region. Equivariance means that rotating the input and then applying Φ gives the rotated output. Rotating first gives

(ΦT_R f)(x) = ∫ K(x−y) D^l(R) f(R⁻¹y) d³y = ∫ K(x−Ru) D^l(R) f(u) d³u.

The substitution was y = Ru, whose volume factor is 1. Rotating last gives

(T'_R Φf)(x) = D^l'(R) ∫ K(R⁻¹x−u) f(u) d³u.

These agree for every f if and only if the factors multiplying f(u) agree. Set s = R⁻¹x−u, so that x−Ru = Rs. Then

K(Rs) D^l(R) = D^l'(R) K(s).

Multiplication from the right by D^l(R)^†, the inverse of D^l(R), gives the steerable kernel constraint

K(Rs) = D^l'(R) K(s) D^l(R)^†.   (1)

A discrete sum over points x_a, with features f_b, needs the same property. If the output is g_a = Σ_{b≠a} K(x_a−x_b) f_b, then rotating all positions and features changes it to

Σ_{b≠a} K(R(x_a−x_b)) D^l(R) f_b = D^l'(R) Σ_{b≠a} K(x_a−x_b) f_b,

which is the rotated output.

### 3. One direction decides the whole sphere

A rotation does not change |s|. Constraint (1) therefore connects values of K on one sphere and says nothing about how different radii are related. Fix r > 0, and let z be the unit vector along the third axis. Every unit vector n can be written as n = R_n z for some rotation R_n, so (1) gives

K(rn) = D^l'(R_n) K(rz) D^l(R_n)^†.   (2)

The matrix at one point of the sphere fixes the matrix at all others. It cannot be chosen freely, because some rotations leave z where it is. These are the rotations Z(γ) by an angle γ about z, for which

D^l_{m'm}(Z(γ)) = δ_{m'm} e^{−imγ}.

Putting R = Z(γ) and s = rz in (1) gives, element by element,

K_{m'm}(rz) = e^{−i(m'−m)γ} K_{m'm}(rz) for every γ.

If m' ≠ m, an angle exists for which the phase is not 1, and the element must vanish. If m' = m, there is no restriction. Hence

K_{m'm}(rz) = δ_{m'm} k_m(r), |m| ≤ μ, μ = min(l,l').   (3)

The bound on m arises because the value of m must occur in both ranks. There are 2μ+1 possible values.

It remains to show that each choice of the numbers k_m really gives a solution. Define K(rn) by (2), using (3) at z. Two rotations that both take z to n differ by a rotation about z on the right: R_n and R_n Z(γ). The extra factors act on K(rz) as D^l'(Z)K(rz)D^l(Z)^†, which equals K(rz) by (3). The definition therefore does not depend on the rotation chosen.

To check (1), note that RR_n takes z to Rn and may be used as the rotation for that direction. Then

K(rRn) = D^l'(RR_n) K(rz) D^l(RR_n)^† = D^l'(R) K(rn) D^l(R)^†.

The rotations R_n can be chosen to vary continuously near any given direction, so K is continuous on the sphere. This proves the count:

number of angular functions at each r > 0 = 2 min(l,l')+1.   (4)

No truncation in angular degree was used. The word "number" means the dimension of the space of angular matrix functions. Each may be multiplied by its own function of r, so the space of full kernels has infinite dimension.

The physical content of (3) is conservation of angular momentum about the line joining the two points. With only that line available, a component m cannot turn into a component m' ≠ m. If l = 0, one number remains, and a scalar can produce a rank-l' feature in one angular pattern.

The count was also tested without (3), by expanding K in spherical harmonics up to degree l+l'+1 and solving (1) numerically. For (l,l') = (0,2), (1,2) and (2,2), the dimensions found were 1, 3 and 5.

### 4. Kernels labelled by angular degree

The numbers k_m give a complete description, but they refer to an axis that must be rotated into place. A second description uses spherical harmonics of n directly. Define

C_JM(n) = √(4π/(2J+1)) Y_JM(n).

With this normalization C_JM(z) = δ_{M0}. The rotated function Y_JM(R⁻¹n) is, by definition of the matrices D,

Y_JM(R⁻¹n) = Σ_{M'} Y_JM'(n) D^J_{M'M}(R).

Replace R by R⁻¹ and use unitarity, D^J_{M'M}(R⁻¹) = [D^J_{MM'}(R)]∗. Complex conjugation then gives

C_JM(Rn)∗ = Σ_{M'} D^J_{MM'}(R) C_JM'(n)∗.   (5)

The conjugated harmonics thus transform as the components of a rank-J feature. They can be coupled to an input feature by Clebsch-Gordan coefficients ⟨l m J M|l' m'⟩, which are real in the present convention.

For any rank-J column w, define the matrix

[A_J(w)]_{m'm} = Σ_M ⟨l m J M|l' m'⟩ w_M.   (6)

The components of A_J(w)v are the projections of the product state v⊗w on the coupled states of rank l'. These states rotate among themselves with D^l'. Rotating both v and w must therefore rotate the result:

A_J(D^J(R)w) D^l(R)v = D^l'(R) A_J(w)v.

Since v is arbitrary, it can be dropped, and

A_J(D^J(R)w) = D^l'(R) A_J(w) D^l(R)^†.   (7)

Now choose w_M = C_JM(n)∗ and call the result K_J(n):

[K_J(n)]_{m'm} = Σ_M ⟨l m J M|l' m'⟩ C_JM(n)∗.   (8)

By (5), replacing n by Rn replaces w by D^J(R)w, and (7) becomes the constraint (1). Each K_J is a solution. Angular momentum coupling permits

J = |l−l'|, |l−l'|+1, …, l+l',

which are l+l'−|l−l'|+1 = 2μ+1 values. At n = z only M = 0 contributes, so

[K_J(z)]_{m'm} = δ_{m'm} ⟨l m J 0|l' m⟩.   (9)

### 5. The kernels are independent at every direction

The equality of two counts does not yet show that the K_J span the solutions; they could be linearly dependent. A scalar product of matrices settles the question.

For two allowed degrees J and J', the expression tr[A_J(w)^†A_J'(w')] is linear in w' and conjugate-linear in w. It can be written as w^†Hw' with a constant matrix H. When w and w' are rotated, (7) puts unitary factors around both matrices. These cancel under the trace, so the expression does not change. Thus

D^J(R)^† H D^J'(R) = H, or H D^J'(R) = D^J(R) H.

Schur's lemma says that a matrix with this property between irreducible representations is zero if they are inequivalent, and a multiple of the identity if they are the same. Hence H = 0 for J ≠ J', and H = c·1 for J = J'.

To find c, take the trace of H. Its diagonal elements are obtained by letting w be each basis column in turn:

c(2J+1) = Σ_{M,m,m'} ⟨l m J M|l' m'⟩² = Σ_{m'} 1 = 2l'+1.

The sum over m and M is 1 for each m' because the coupled state is normalized. This gives c = (2l'+1)/(2J+1).

For w_M = C_JM(n)∗, the norm Σ_M |C_JM(n)|² is unchanged by rotations, by (5), and equals 1 at z. Therefore, at every single direction n,

tr[K_J(n)^†K_J'(n)] = δ_{JJ'} (2l'+1)/(2J+1).   (10)

No integral over angles is needed. The 2μ+1 kernels are non-zero and mutually orthogonal, so they are independent. By (4) they form a basis, and the general solution for r > 0 is

K(rn) = Σ_J φ_J(r) K_J(n), J = |l−l'|, …, l+l'.   (11)

To extract a radial function, multiply (11) by K_J(n)^†, take the trace and use (10):

φ_J(r) = [(2J+1)/(2l'+1)] tr[K_J(n)^†K(rn)].

The answer is the same for every n. Choosing n = z and using (3) and (9),

φ_J(r) = [(2J+1)/(2l'+1)] Σ_m ⟨l m J 0|l' m⟩ k_m(r).   (12)

The values k_m and φ_J are two coordinate systems for the same space. The first describes transfer along the bond axis; the second describes dependence on the bond direction. Numerical tests for all ranks up to 3 agreed with both constructions, with largest absolute errors near 2×10⁻¹⁵ in matrices whose elements are of order one.

### 6. What happens at zero separation

At x = 0 every rotation leaves the argument unchanged, and (1) becomes

K(0) D^l(R) = D^l'(R) K(0).

By Schur's lemma K(0) = 0 if l ≠ l', while K(0) = κ·1 if l = l'. The larger count in (4) belongs to a definite non-zero separation, since a zero vector supplies no direction.

This restricts the radial functions if K is to be continuous at the origin. Let r → 0 in the trace formula for φ_J. If l ≠ l', the trace tends to zero and every φ_J must vanish there. If l = l', the J = 0 kernel is K_0 = 1, because coupling with rank zero changes nothing. By (10) every other K_J has zero trace with the identity. Hence

φ_J(r) → 0 as r → 0 for every J > 0,

while φ_0 may tend to κ. A singular kernel can still obey (1) away from the origin, but its value at zero separation is then not given by (11). In a point sum with b ≠ a no such value is needed.

## Second half: inversion, real features and a molecular block

### 7. Symbols and results carried forward

The kernel K(x) maps a feature of rank l to one of rank l'. We write x = rn with r > 0 and |n| = 1, and μ = min(l,l'). The rotation constraint is K(Rx) = D^l'(R)K(x)D^l(R)^†. On the z axis K is diagonal in m, with elements k_m(r), |m| ≤ μ. Equivalently,

K(rn) = Σ_J φ_J(r)K_J(n), J = |l−l'|, …, l+l',

where K_J combines spherical harmonics of degree J with Clebsch-Gordan coefficients. The K_J are orthogonal under the trace at each n, with squared norm (2l'+1)/(2J+1). On the z axis, K_J has diagonal elements ⟨l m J 0|l' m⟩. The radial functions follow from

φ_J = [(2J+1)/(2l'+1)] Σ_m ⟨l m J 0|l' m⟩ k_m.   (12)

There are 2μ+1 angular functions under rotations alone.

### 8. Inversion keeps alternate degrees

The group O(3) contains the rotations, the inversion x → −x, and their products. Inversion commutes with all rotations, so by Schur's lemma it acts on the components of an irreducible feature as a number. Applying it twice gives the identity, so the number is +1 or −1. Call it p for the input and p' for the output. These intrinsic parities are properties of the features and are not fixed by rank: an ordinary (polar) vector has l = 1, p = −1, while an axial vector has l = 1, p = +1.

An inverted input field is p f(−x). Applying the kernel to it and substituting y = −u gives

∫ K(x−y) p f(−y) d³y = p ∫ K(x+u) f(u) d³u.

The inverted output is

p' ∫ K(−x−u) f(u) d³u.

Equality for all f, with s = x+u and p² = 1, requires

K(−s) = pp' K(s).   (13)

Spherical harmonics obey Y_JM(−n) = (−1)^J Y_JM(n), and therefore K_J(−n) = (−1)^J K_J(n). Inserting the general rotational solution in (13) gives

Σ_J [(−1)^J − pp'] φ_J(r) K_J(n) = 0.

The K_J are independent, so each coefficient must vanish:

φ_J = 0 unless (−1)^J = pp'.   (14)

How many degrees remain? The allowed J run in unit steps from |l−l'| to l+l'. The two ends differ by 2μ, an even number, and both have the sign (−1)^{l+l'}. The list has 2μ+1 entries, with μ+1 of the same sign as the ends and μ of the opposite sign. Thus

pp' = (−1)^{l+l'}: μ+1 angular functions,
pp' = −(−1)^{l+l'}: μ angular functions.   (15)

Call the first case natural and the second unnatural. The name refers to the product of parities. A map from an axial vector to an axial vector is natural in this sense, since pp' = +1 and l+l' is even.

For l = 1 and l' = 2 the three functions divide into two natural and one unnatural; for l = l' = 2 the five divide into three and two. The direct numerical solution gave the same divisions, with parity measured by comparing K(−n) with K(n).

If μ = 0, the reduction can be complete. A pseudoscalar (l = 0, p = −1) cannot produce a polar vector through a linear kernel of one separation vector. The sole rotational candidate is proportional to n, which changes sign under inversion, whereas pp' = +1 demands a kernel that does not. At r = 0, equation (13) also requires pp' = +1 if K(0) is to be non-zero.

Rotations allow 2μ+1 angular functions at each non-zero separation, and inversion keeps either μ+1 or μ of them, depending on the parities of the features. It remains to see this reduction along the bond axis, to treat features with real components, and to apply the results to the Fock block of hydrogen fluoride.
